**Stable reflectance recursion for thick absorbing stacks**

The program tests $\Gamma_j=(r_j+g_{j+1})/(1+r_jg_{j+1})$ with $g_{j+1}=\Gamma_{j+1}e^{2ik_0wd}$, where $r_j$ is the Fresnel coefficient of an interface, $\Gamma_j$ the reflection coefficient of that interface together with everything below it, $k_0$ the vacuum wave number, $w$ the normal wave number divided by $k_0$, and $d$ the thickness of layer $j+1$. It asserts agreement with numerical integration of Maxwell's equations in both polarizations, with 50-digit arithmetic at normal incidence, and with an energy balance that uses the integrated absorption. On 300 random passive stacks it asserts an input admittance with positive real part, the sensitivity formula and its energy-flow bound. For 20 µm of model resist at 248 nm, the direct matrix product still gives the reflectance to about $10^{-15}$ relative error, but the field marched down to the resist bottom is wrong by a factor of about $3\times10^5$. With a 775 µm silicon wafer included as a finite layer, the direct product gives no finite result, while the recursion gives $R=0.0747$. The program also sizes neglected effects; among the assumed changes, a 50 nm hardened skin shifts $R$ most, by 0.006.

## Verification by program

```python
# RESULT UNDER TEST
# The reflectance and internal fields of a passive absorbing stack follow from
#   Gamma_j = (r_j + g) / (1 + r_j g),  g = Gamma_{j+1} exp(2 i k0 w d),
# with no exponential above 1 in magnitude.
# Direct characteristic-matrix products overflow
# when the total absorption is large enough. Before that, marching the field
# down from the surface with such matrices loses the small field deep inside.
# Symbols: n complex index (n + i k, time factor exp(-i omega t)), d thickness
# in nm, k0 vacuum wave number, w normal wave number / k0, Y tangential
# admittance H/E, r interface reflection, Gamma that of the interface and all below.
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp, simpson

mp.mp.dps = 50
EPS = np.finfo(float).eps
LOG_MAX = np.log(np.finfo(float).max)


def admittances(n, angle=0.0, pol="s"):
    n = np.asarray(n, dtype=complex)
    w = np.sqrt(n**2 - (n[0].real * np.sin(angle))**2)
    return w, (w if pol == "s" else n**2 / w)


def recursion(w, Y, d, k0):
    """Gamma at each interface, total E there, downgoing E at layer tops."""
    N = len(d)
    P = np.exp(1j * k0 * w[1:N + 1] * np.asarray(d, dtype=float))
    r = (Y[:-1] - Y[1:]) / (Y[:-1] + Y[1:])
    gamma = np.zeros(N + 1, dtype=complex)
    g = np.zeros(N, dtype=complex)
    gamma[N] = r[N]
    for j in range(N - 1, -1, -1):
        g[j] = gamma[j + 1] * P[j]**2
        gamma[j] = (r[j] + g[j]) / (1 + r[j] * g[j])
    down = np.ones(N + 1, dtype=complex)
    top = np.zeros(N, dtype=complex)
    for j in range(N):
        top[j] = down[j] * (1 + r[j]) / (1 + r[j] * g[j])
        down[j + 1] = top[j] * P[j]
    return gamma, down * (1 + gamma), top


def reflectance(n, d, lam, angle=0.0, pol="s"):
    w, Y = admittances(n, angle, pol)
    return abs(recursion(w, Y, d, 2 * np.pi / lam)[0][0])**2


def direct_product(w, Y, d, k0):
    """Ordinary double-precision product of characteristic matrices."""
    M = np.eye(2, dtype=complex)
    with np.errstate(all="ignore"):
        for j, thickness in enumerate(d, start=1):
            c = np.cos(k0 * w[j] * thickness)
            s = np.sin(k0 * w[j] * thickness)
            M = M @ np.array([[c, -1j * s / Y[j]], [-1j * Y[j] * s, c]])
        B, C = M @ np.array([1.0, Y[-1]])
        return (Y[0] * B - C) / (Y[0] * B + C), M


def high_precision(n, d, lam):
    """Normal incidence, 50 digits: reflectance and total E at interfaces."""
    n = [mp.mpc(complex(x)) for x in n]
    k0 = 2 * mp.pi / mp.mpf(lam)
    u, v = mp.mpc(1), n[-1]
    fields = [u]
    for j in range(len(d), 0, -1):
        phase = k0 * n[j] * mp.mpf(float(d[j - 1]))
        c, s = mp.cos(phase), mp.sin(phase)
        u, v = c * u - 1j * s * v / n[j], -1j * n[j] * s * u + c * v
        fields.insert(0, u)
    incident = (u + v / n[0]) / 2
    reflected = (u - v / n[0]) / 2
    return abs(reflected / incident)**2, [f / incident for f in fields]


def maxwell_integration(n, d, k0, angle, pol):
    n = np.asarray(n, dtype=complex)
    Y = admittances(n, angle, pol)[1]
    b2 = (n[0].real * np.sin(angle))**2
    state = np.array([1.0, Y[-1]], dtype=complex)
    for j in range(len(d), 0, -1):
        e = n[j]**2
        cu, cv = (1.0, e - b2) if pol == "s" else (1 - b2 / e, e)
        sol = solve_ivp(
            lambda z, f: np.array([1j*k0*cu*f[1], 1j*k0*cv*f[0]]),
            (d[j - 1], 0.0), state, method="DOP853", rtol=1e-11, atol=1e-12)
        assert sol.success
        state = sol.y[:, -1]
    u, v = state
    return (Y[0] * u - v) / (Y[0] * u + v)


# Rough typical values for 248 nm light on thick novolak resist.
lam = 248.0
k0 = 2 * np.pi / lam
n_resist, n_oxide, n_si = 1.75 + 0.05j, 1.51 + 0j, 1.6 + 3.6j
d_oxide, d_wafer = 100.0, 775000.0
n_stack = [1.0, n_resist, n_oxide, n_si]
w, Y = admittances(n_stack)
kappa = k0 * n_resist.imag
alpha = 2 * kappa
print(f"Wavelength: {lam:.1f} nm")
print(f"Resist index: {n_resist:.3f}; oxide index: {n_oxide.real:.3f}")
print(f"Silicon index: {n_si:.3f}; oxide thickness: {d_oxide:.0f} nm")
print(f"Resist intensity absorption alpha: {alpha*1000:.4f} 1/um")

# Independent integration of Maxwell's equations, oblique incidence.
test_angle = np.deg2rad(40)
ode_error = 0.0
for pol in "sp":
    wt, Yt = admittances(n_stack, test_angle, pol)
    rec = recursion(wt, Yt, [600.0, d_oxide], k0)[0][0]
    ode = maxwell_integration(n_stack, [600.0, d_oxide], k0, test_angle, pol)
    ode_error = max(ode_error, abs(rec - ode))
    print(f"R, 600 nm resist, 40 deg, {pol}: {abs(rec)**2:.6f}")
assert ode_error < 1e-8
print(f"Largest Gamma difference from Maxwell integration: {ode_error:.1e}")

# Energy balance: absorbed power is integrated from the internal field.
d_test = 2000.0
gam, E, top = recursion(w, Y, [d_test, d_oxide], k0)
z = np.linspace(0, d_test, 20001)
field = top[0] * (np.exp(1j*k0*w[1]*z)
                  + gam[1] * np.exp(1j*k0*w[1]*(2*d_test - z)))
A = simpson(k0 * (n_resist**2).imag * abs(field)**2, x=z)
T = Y[-1].real * abs(E[-1])**2
R = abs(gam[0])**2
assert abs(R + A + T - 1) < 1e-8
print(f"2 um resist: R={R:.6f}, absorbed={A:.6f}, into Si={T:.6f}")
print(f"2 um energy sum minus one: {R+A+T-1:.1e}")

# Random passive stacks: passivity, sensitivity and its energy-flow bound.
rng = np.random.default_rng(7)
largest_gamma = largest_ratio = derivative_error = direct_error = 0.0
smallest_flux = np.inf
for trial in range(300):
    n = np.r_[1.0, rng.uniform(0.5, 4, 6)
              + 1j * (0.001 + 4 * rng.random(6)**3)]
    d = rng.uniform(5, 100, 5)
    pol = "sp"[trial % 2]
    wt, Yt = admittances(n, rng.uniform(0, 1.2), pol)
    gam, E, top = recursion(wt, Yt, d, k0)
    direct_error = max(direct_error,
                       abs(gam[0] - direct_product(wt, Yt, d, k0)[0]))
    Yin = Yt[:-1] * (1 - gam) / (1 + gam)
    smallest_flux = min(smallest_flux, Yin.real.min())
    largest_gamma = max(largest_gamma, abs(gam[1:]).max())
    m = 3
    load = Yin[m]
    h = 1e-4 * load.real
    shifted = []
    for value in (load + h, load - h):
        Ycut = np.r_[Yt[:m + 1], value]
        shifted.append(recursion(wt[:m + 2], Ycut, d[:m], k0)[0][0])
    numerical = (shifted[0] - shifted[1]) / (2 * h)
    formula = -E[m]**2 / (2 * Yt[0])
    derivative_error = max(derivative_error,
                           abs(numerical - formula) * load.real)
    bound = (1 - abs(gam[0])**2) / 2
    assert abs(numerical) * load.real <= bound + 1e-7
    largest_ratio = max(largest_ratio, abs(numerical) * load.real / bound)
assert direct_error < 1e-9
assert smallest_flux > 0
assert derivative_error < 1e-7
assert largest_gamma > 1
print(f"Random stacks: largest internal |Gamma|: {largest_gamma:.3f}")
print(f"Random stacks: smallest Re input admittance: {smallest_flux:.2e}")
print(f"Random stacks: scaled derivative error: {derivative_error:.1e}")
print(f"Random stacks: largest sensitivity/bound: {largest_ratio:.4f}")

# Thick resist: reflectance and field at its bottom, against 50 digits.
for d0 in (2000.0, 5000.0, 10000.0, 20000.0):
    march_errors, recursive_errors, R_errors, direct_R_errors = [], [], [], []
    for shift in np.arange(12) * 7.3:
        d = [d0 + shift, d_oxide]
        gam, E, top = recursion(w, Y, d, k0)
        R_ref, E_ref = high_precision(n_stack, d, lam)
        R_ref, bottom = float(R_ref), complex(E_ref[1])
        phase = k0 * w[1] * d[0]
        u, v = 1 + gam[0], Y[0] * (1 - gam[0])
        marched = np.cos(phase) * u + 1j * np.sin(phase) / Y[1] * v
        march_errors.append(abs(marched / bottom - 1))
        recursive_errors.append(abs(E[1] / bottom - 1))
        R_errors.append(abs(abs(gam[0])**2 / R_ref - 1))
        r_direct = direct_product(w, Y, d, k0)[0]
        direct_R_errors.append(abs(abs(r_direct)**2 / R_ref - 1))
        if shift == 0:
            R0, E0 = abs(gam[0])**2, abs(E[1])
    typical = np.median(march_errors)
    ratio = typical / (EPS * np.exp(alpha * d0))
    assert max(recursive_errors) < 1e-10
    assert max(R_errors) < 1e-11 and max(direct_R_errors) < 1e-11
    # Rounding has no fixed prefactor; the exponential spans many decades.
    assert 0.01 < ratio < 100
    print(f"{d0/1000:.0f} um: R={R0:.8f}, bottom |E|/incident={E0:.3e}")
    print(f"  relative R error: recursion {max(R_errors):.1e}, "
          f"direct {max(direct_R_errors):.1e}")
    print(f"  relative field error: recursion {max(recursive_errors):.1e}, "
          f"march {typical:.1e}")
    print(f"  march error / (eps exp(alpha d)): {ratio:.3f}")
assert typical > 1
print(f"Double-precision epsilon: {EPS:.3e}")
print(f"Predicted total loss of field marched down: {-np.log(EPS)/alpha/1000:.2f} um resist")
M = direct_product(w, Y, [20000.0, d_oxide], k0)[1]
determinant = M[0, 0] * M[1, 1] - M[0, 1] * M[1, 0]
assert abs(determinant - 1) > 0.5
print(f"20 um direct determinant error |det-1|: {abs(determinant-1):.2e}")

# Reflectance swing caused by light returning from below the resist.
r0 = (Y[0] - Y[1]) / (Y[0] + Y[1])
gamma_bottom = recursion(w, Y, [d_test, d_oxide], k0)[0][1]
envelope = 4 * abs(r0 * (1 - r0**2) * gamma_bottom) * np.exp(-alpha*d_test)
for d in np.linspace(d_test - 40, d_test + 40, 41):
    exact = reflectance(n_stack, [d, d_oxide], lam) - abs(r0)**2
    returned = (1 - r0**2) * gamma_bottom * np.exp(2j * k0 * w[1] * d)
    approx = 2 * (np.conj(r0) * returned).real
    assert abs(exact - approx) < 0.03 * envelope
print(f"Air-resist surface reflectance: {abs(r0)**2:.8f}")
print(f"Reflection |Gamma| at resist bottom: {abs(gamma_bottom):.4f}")
print(f"2 um peak-to-peak reflectance swing: {envelope:.3e}")
print(f"20 um peak-to-peak swing: {envelope*np.exp(-alpha*18000):.3e}")

# A finite silicon wafer, with air behind it.
n_wafer = n_stack + [1.0]
ww, Yw = admittances(n_wafer)
d_full = [20000.0, d_oxide, d_wafer]
R_wafer = reflectance(n_wafer, d_full, lam)
R_wafer_ref = float(high_precision(n_wafer, d_full, lam)[0])
r_failed = direct_product(ww, Yw, d_full, k0)[0]
assert abs(R_wafer / R_wafer_ref - 1) < 1e-11
assert not np.isfinite(r_failed)
kappa_si = k0 * n_si.imag
exponent = kappa * d_full[0] + kappa_si * d_wafer
low, high = 1000.0, 20000.0
assert np.isfinite(direct_product(ww, Yw, [20000.0, d_oxide, low], k0)[0])
assert not np.isfinite(direct_product(ww, Yw, [20000.0, d_oxide, high], k0)[0])
for _ in range(45):
    middle = (low + high) / 2
    trial_r = direct_product(ww, Yw, [20000.0, d_oxide, middle], k0)[0]
    if np.isfinite(trial_r):
        low = middle
    else:
        high = middle
predicted = (LOG_MAX - kappa * 20000) / kappa_si
# Interface factors of order one shift the logarithm only slightly.
assert abs(low / predicted - 1) < 0.01
print(f"Wafer thickness: {d_wafer/1000:.0f} um; sum kappa d: {exponent:.1f}")
print(f"Log of largest double: {LOG_MAX:.3f}")
print(f"Finite-wafer R: recursion {R_wafer:.8f}, 50 digits {R_wafer_ref:.8f}")
print(f"Finite-wafer direct result is finite: {bool(np.isfinite(r_failed))}")
print(f"Si overflow thickness: found {low/1000:.3f} um, "
      f"predicted {predicted/1000:.3f} um")

# Rough sizes of neglected effects, for the 20 um resist unless stated.
d20 = [20000.0, d_oxide]
R20 = reflectance(n_stack, d20, lam)


def changed_resist(n_new):
    return reflectance([1.0, n_new, n_oxide, n_si], d20, lam) - R20


skin_n, skin_d = 1.80 + 0.08j, 50.0
skin = reflectance([1.0, skin_n, n_resist, n_oxide, n_si],
                   [skin_d] + d20, lam) - R20
print(f"Skin {skin_d:.0f} nm, index {skin_n:.2f}: R change {skin:+.2e}")
print(f"Resist k to 0.04: R change {changed_resist(1.75+0.04j):+.2e}")
print(f"Resist n +0.02: R change {changed_resist(n_resist+0.02):+.2e}")
tilt = np.mean([reflectance(n_stack, d20, lam, np.deg2rad(10), p)
                for p in "sp"]) - R20
print(f"Unpolarized light at 10 deg: R change {tilt:+.2e}")
sigma = 1.0
nodes, weights = np.polynomial.hermite.hermgauss(30)
mean_phase = np.sum(weights * np.exp(2j*k0*np.sqrt(2)*sigma*nodes))
rough_factor = abs(mean_phase / np.sqrt(np.pi))**2
assert abs(rough_factor - np.exp(-(2 * k0 * sigma)**2)) < 1e-12
print(f"Roughness {sigma:.0f} nm rms, long lateral scale: specular R change "
      f"{R20*(rough_factor-1):+.2e}")
band = np.linspace(lam - 0.15, lam + 0.15, 61)
R_band = np.mean([reflectance(n_stack, [2000.0, d_oxide], x) for x in band])
band_change = R_band - reflectance(n_stack, [2000.0, d_oxide], lam)
print(f"Bandwidth 0.3 nm, 2 um resist: R change {band_change:+.2e}")
fluence, heat_capacity, dn_dT = 1.0, 1.7, -1e-4   # mJ/cm2, J/(cm3 K), 1/K
heating = (1 - R20) * alpha * 1e7 * fluence * 1e-3 / heat_capacity
print(f"Pulse {fluence:.1f} mJ/cm2, heat capacity {heat_capacity:.1f} "
      f"J/(cm3 K): surface heating {heating:.2f} K")
print(f"Heating with dn/dT={dn_dT:.0e} 1/K: R change "
      f"{changed_resist(n_resist + dn_dT*heating):+.2e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Wavelength: 248.0 nm
Resist index: 1.750+0.050j; oxide index: 1.510
Silicon index: 1.600+3.600j; oxide thickness: 100 nm
Resist intensity absorption alpha: 2.5335 1/um
R, 600 nm resist, 40 deg, s: 0.218461
R, 600 nm resist, 40 deg, p: 0.088112
Largest Gamma difference from Maxwell integration: 5.0e-12
2 um resist: R=0.072499, absorbed=0.925190, into Si=0.002311
2 um energy sum minus one: 1.1e-14
Random stacks: largest internal |Gamma|: 3.255
Random stacks: smallest Re input admittance: 1.56e-02
Random stacks: scaled derivative error: 1.0e-09
Random stacks: largest sensitivity/bound: 0.9030
2 um: R=0.07249901, bottom |E|/incident=9.037e-02
  relative R error: recursion 7.8e-16, direct 1.1e-15
  relative field error: recursion 7.1e-15, march 1.0e-14
  march error / (eps exp(alpha d)): 0.298
5 um: R=0.07468705, bottom |E|/incident=2.019e-03
  relative R error: recursion 8.9e-16, direct 6.7e-16
  relative field error: recursion 1.6e-14, march 2.0e-11
  march error / (eps exp(alpha d)): 0.289
10 um: R=0.07468605, bottom |E|/incident=3.584e-06
  relative R error: recursion 7.8e-16, direct 1.1e-15
  relative field error: recursion 3.8e-14, march 6.5e-06
  march error / (eps exp(alpha d)): 0.292
20 um: R=0.07468605, bottom |E|/incident=1.129e-11
  relative R error: recursion 5.6e-16, direct 1.3e-15
  relative field error: recursion 7.6e-14, march 3.4e+05
  march error / (eps exp(alpha d)): 0.153
Double-precision epsilon: 2.220e-16
Predicted total loss of field marched down: 14.23 um resist
20 um direct determinant error |det-1|: 2.62e+05
Air-resist surface reflectance: 0.07468605
Reflection |Gamma| at resist bottom: 0.7546
2 um peak-to-peak reflectance swing: 4.811e-03
20 um peak-to-peak swing: 7.530e-23
Wafer thickness: 775 um; sum kappa d: 70711.2
Log of largest double: 709.783
Finite-wafer R: recursion 0.07468605, 50 digits 0.07468605
Finite-wafer direct result is finite: False
Si overflow thickness: found 7.500 um, predicted 7.504 um
Skin 50 nm, index 1.80+0.08j: R change +6.00e-03
Resist k to 0.04: R change -1.10e-04
Resist n +0.02: R change +2.89e-03
Unpolarized light at 10 deg: R change +1.94e-05
Roughness 1 nm rms, long lateral scale: specular R change -1.92e-04
Bandwidth 0.3 nm, 2 um resist: R change +4.65e-06
Pulse 1.0 mJ/cm2, heat capacity 1.7 J/(cm3 K): surface heating 13.79 K
Heating with dn/dT=-1e-04 1/K: R change -1.99e-04
ALL CHECKS PASSED
```
